# Wannier Interpolation of Polar Electron-Phonon Coupling in a beta-Ga2O3 Model

## A singularity on four grid points

Consider an isotropic insulator with one orbital centred on a polar ion, and a phonon wavevector $q$ along a line of period $4h$. For small $q$ the electron-phonon matrix element is

$$f(q)=\frac{iA}{q},\qquad A=\frac{e^2Z}{\varepsilon_0\Omega\varepsilon},$$

where $Z$ is the Born charge in units of $e>0$, $\varepsilon$ the high-frequency dielectric constant and $\Omega$ the cell volume. The factor $1/q$ comes from the electrostatic potential of a dipole wave, derived below.

Sample $f$ at $-h,0,h,2h$. The value at zero is set to zero because the divergent term must be omitted there. At $2h$, periodicity and oddness give $f(2h)=f(-2h)=-f(2h)$, hence $f(2h)=0$. If other reciprocal-lattice terms are neglected at $\pm h$, the samples there are $\pm iA/h$. The trigonometric interpolant through all four values is

$$f_{\rm int}(q)=\frac{iA}{h}\sin\frac{\pi q}{2h},\qquad
\frac{f_{\rm int}}{f}=\frac qh\sin\frac{\pi q}{2h}.$$

At $q=h/2$ the interpolant has 35 percent of the correct value, and the fraction tends to zero as $q\to0$. Linear interpolation between $0$ and $h$ gives the fraction $(q/h)^2$, whatever $h$ is. A finer grid shrinks the faulty region but does not cure the relative error within its first interval.

The remedy is to subtract a known function with the same singularity, interpolate the smoother remainder, and add the function back at the target $q$. In a monoclinic crystal that function must carry the full dielectric and Born charge tensors.

## Matrix elements and gauge

Let $|m\mathbf R\rangle$ be Wannier functions with centres $\mathbf r_m+\mathbf R$, and let

$$|m\mathbf k\rangle=N^{-1/2}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}|m\mathbf R\rangle .$$

Ion $\kappa$ in cell $\mathbf R$ moves along $\alpha$ by $u\,e^{i\mathbf q\cdot\mathbf R}$. The required quantity is

$$d^W_{mn,\kappa\alpha}(\mathbf k,\mathbf q)=
\langle m,\mathbf k+\mathbf q|\partial H/\partial u|n,\mathbf k\rangle .$$

Band states are $|\psi_{n\mathbf k}\rangle=\sum_m|m\mathbf k\rangle U_{mn}(\mathbf k)$. Substitution on both sides gives

$$d^B=U^\dagger_{\mathbf k+\mathbf q}d^WU_{\mathbf k},\qquad
d^W=U_{\mathbf k+\mathbf q}d^BU^\dagger_{\mathbf k}.$$

The second relation follows from the first because $U$ is unitary. If each band state receives a phase $e^{i\theta}$, $d^B$ acquires $e^{i\theta_{\mathbf k}-i\theta_{\mathbf k+\mathbf q}}$. Such phases may jump between grid points, so the transform is made on $d^W$. The $U$ matrices must belong to the same states as the matrix elements.

## The anisotropic dipole term

A displacement $u_\alpha$ creates the dipole $p_\beta=eZ_{\beta\alpha}u_\alpha$, where the first index of $Z$ is the field direction. With $\mathbf E=-\nabla\phi$, the Poisson equation is

$$-\varepsilon_0\nabla\cdot(\boldsymbol\varepsilon\nabla\phi)=-\nabla\cdot\mathbf P .$$

For a Fourier component $e^{i\mathbf K\cdot\mathbf r}$, each gradient becomes $i\mathbf K$. The left side is $\varepsilon_0(\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K)\phi$ and the right side is $-i\mathbf K\cdot\mathbf p$. An electron has energy $-e\phi$, so the energy per unit displacement is

$$V_\alpha(\mathbf K)=\frac{ie^2}{\varepsilon_0}
\frac{(\mathbf K\cdot Z_\kappa)_\alpha}{\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K}.$$

The phonon superposes ions with phases $e^{i\mathbf q\cdot\mathbf R}$. Writing $V(\mathbf r)=\int d^3K\,V(\mathbf K)e^{i\mathbf K\cdot\mathbf r}/(2\pi)^3$ and using

$$\sum_{\mathbf R}e^{i(\mathbf q-\mathbf K)\cdot\mathbf R}
=\frac{(2\pi)^3}{\Omega}\sum_{\mathbf G}\delta(\mathbf K-\mathbf q-\mathbf G)$$

leaves the wavevectors $\mathbf K=\mathbf q+\mathbf G$. Evaluation at the Wannier centre gives

$$L_{m,\kappa\alpha}(\mathbf q)=\frac{ie^2}{\varepsilon_0\Omega}
\sum_{\mathbf G}\frac{(\mathbf K\cdot Z_\kappa)_\alpha}{\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K}
e^{-\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K/4\Lambda^2}
e^{i\mathbf K\cdot(\mathbf r_m-\boldsymbol\tau_\kappa)} .$$

The Gaussian makes the sum converge without altering the singularity: with $x=\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K$, the function $(1-e^{-x/4\Lambda^2})/x$ has a regular power series at $x=0$. Adding a reciprocal vector to $\mathbf q$ relabels the sum, so $L$ has the periodicity of $d^W$. At exactly $\mathbf q=0$, the term $\mathbf K=0$ is omitted from both the data and $L$.

Orthogonality makes the leading term diagonal in the Wannier index. The next term in the electron factor is $i\mathbf q\cdot\langle m|\mathbf r|n\rangle$ for $m\ne n$. Multiplied by the $1/q$ potential, it gives a finite, direction-dependent contribution. The numerical model has no such off-diagonal position elements; a first-principles calculation generally needs them at this order.

### Real-space form

Let $\psi$ be the inverse transform of $e^{-x/4\Lambda^2}/x$. Put $\mathbf y=\boldsymbol\varepsilon^{1/2}\mathbf K$. Then $d^3K=d^3y/\sqrt{\det\boldsymbol\varepsilon}$, and the distance conjugate to $y$ is $s=(\mathbf r\cdot\boldsymbol\varepsilon^{-1}\cdot\mathbf r)^{1/2}$. Next write

$$\frac{e^{-y^2/4\Lambda^2}}{y^2}=\int_{1/4\Lambda^2}^{\infty}e^{-ty^2}dt .$$

The transform of $e^{-ty^2}$ is $(4\pi t)^{-3/2}e^{-s^2/4t}$. Substituting $t=1/(4v^2)$, with $|dt|=dv/(2v^3)$, gives

$$\psi=\frac{1}{2\pi^{3/2}\sqrt{\det\boldsymbol\varepsilon}}\int_0^\Lambda e^{-s^2v^2}dv
=\frac{{\rm erf}(\Lambda s)}{4\pi s\sqrt{\det\boldsymbol\varepsilon}} .$$

Since $iK_\beta$ represents $\partial_\beta$, the ion potential is $(e^2/\varepsilon_0)\sum_\beta Z_{\beta\alpha}\partial_\beta\psi$, which falls as $1/s^2$ at large distance. A damped lattice sum of this expression, extrapolated in the damping width, agrees with the reciprocal sum to $1.2\times10^{-5}$ relative to the latter, for the ion and wavevector tested.

## What dipole subtraction leaves

Near $\mathbf q=0$, replacing $\boldsymbol\varepsilon$ by its isotropic average $\bar\varepsilon$ would leave

$$\frac{ie^2}{\varepsilon_0\Omega q}(\hat{\mathbf q}\cdot Z_\kappa)_\alpha
\left(\frac1{\hat{\mathbf q}\cdot\boldsymbol\varepsilon\cdot\hat{\mathbf q}}-\frac1{\bar\varepsilon}\right).$$

For the model tensor, $\bar\varepsilon=(4.0+3.4+3.6)/3=3.67$. Along $x$ the isotropic term is too large by the factor $4.0/3.67=1.09$. In this direction the remainder is smaller than the original coupling but still diverges: reducing $q$ tenfold multiplies its norm by 10.000 in the numerical test.

With the correct tensor, the next term comes from the shape of the displaced charge. Let a fraction $f_b$ of the dynamical charge be centred at $\boldsymbol\tau_\kappa+\boldsymbol\delta_\kappa$. Its numerator is

$$i(\mathbf K\cdot Z_\kappa)_\alpha[1-f_b+f_be^{-i\mathbf K\cdot\boldsymbol\delta_\kappa}]
=i(\mathbf K\cdot Z_\kappa)_\alpha+f_b(\mathbf K\cdot Z_\kappa)_\alpha(\mathbf K\cdot\boldsymbol\delta_\kappa)+O(K^3).$$

The positive sign of the second term comes from $i(-i)=1$. It equals $\frac12\mathbf K\cdot Q_{\kappa\alpha}\cdot\mathbf K$, where

$$Q_{\beta\gamma,\alpha}=f_b(Z_{\beta\alpha}\delta_\gamma+\delta_\beta Z_{\gamma\alpha}).$$

Division by $\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K$ gives a bounded term whose limit depends on the direction of approach. Dipole subtraction therefore removes the divergence but does not make the remainder analytic.

Such quadrupoles are allowed in beta-Ga2O3. Every ion lies on a mirror plane but not on an inversion centre. Inversion exchanges two ions and reverses $Q$ between them; it does not force either tensor to vanish.

The limits along $x$ and $z$ differ by at most 0.147 eV/Å among the matrix elements after dipole subtraction. Adding $\frac12\mathbf K\cdot Q\cdot\mathbf K$ to $i\mathbf K\cdot Z$ in $L$ reduces this difference to $8\times10^{-5}$ eV/Å at $q=10^{-5}$ Å$^{-1}$.

A weaker singularity survives. An orbital of isotropic Gaussian width $\sigma$ multiplies the potential by $e^{-K^2\sigma^2/2}$. Its first correction contains

$$-\frac{i\sigma^2}{2}\frac{(\mathbf K\cdot Z_\kappa)_\alpha K^2}{\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K},$$

which vanishes linearly but is not a polynomial when $\boldsymbol\varepsilon$ is anisotropic. The third-order term of the offset charge has the same scaling.

In a self-consistent crystal there is another contribution at quadrupole order. The phonon's macroscopic field, $-i\mathbf q\phi$, has a finite directional limit and induces a cell-periodic electronic potential. The present model omits this response.

## The interpolation

On the coarse grid, rotate the data to the Wannier gauge and form $S=d^W-L$, with $L$ placed on the diagonal in $m,n$. Then compute

$$S(\mathbf R_e,\mathbf R_p)=\frac1{N_kN_q}\sum_{\mathbf k,\mathbf q}
e^{-i\mathbf k\cdot\mathbf R_e-i\mathbf q\cdot\mathbf R_p}S(\mathbf k,\mathbf q).$$

The finite grid determines $\mathbf R_p$ only up to a supercell translation. For each orbital-ion pair, choose the image with the smallest $|\mathbf r_m-\mathbf R_p-\boldsymbol\tau_\kappa|$, sharing ties equally. At the target,

$$d^W(\mathbf k,\mathbf q)=L(\mathbf q)+\sum_{\mathbf R_e,\mathbf R_p}
e^{i\mathbf k\cdot\mathbf R_e+i\mathbf q\cdot\mathbf R_p}S(\mathbf R_e,\mathbf R_p).$$

Finally rotate with the target $U$ matrices and project on the phonon eigenvectors:

$$g_\nu=\sum_{\kappa\alpha}\left(\frac{\hbar}{2M_\kappa\omega_\nu}\right)^{1/2}
e_{\kappa\alpha,\nu}d^B_{\kappa\alpha}.$$

The eigenvectors must use the same cell-phase convention as the displacements. The subtracted and restored $L$ must also share $\Lambda$, the tensors, the phases and the $\mathbf q=0$ convention.

## Error analysis

If $S(\mathbf q)=\sum_{\mathbf R}e^{i\mathbf q\cdot\mathbf R}S(\mathbf R)$, sampling gives

$$S_N(\mathbf R)=\frac1{N_q}\sum_{\mathbf q}e^{-i\mathbf q\cdot\mathbf R}S(\mathbf q)
=\sum_{\mathbf T}S(\mathbf R+\mathbf T),$$

because the sum over grid phases vanishes unless two lattice vectors differ by a supercell vector $\mathbf T$. The error thus comes from distant coefficients folded into the supercell. When the tails decay no faster than $R^{-3}$, the last sum can depend on the order of its terms. The average over grid samples is still well defined once the value at $\mathbf q=0$ has been fixed.

Suppose the leading singularity is homogeneous of degree $p$ in $q$. Replacing $\mathbf q$ by $\mathbf q'/R$ in its Fourier integral extracts $R^{-3}$ from the volume element and $R^{-p}$ from the function. The coefficients therefore scale as $R^{-(p+3)}$. Here $p=-1$ without subtraction, $p=0$ after dipole subtraction and $p=1$ after quadrupole subtraction; the tails scale as $R^{-2}$, $R^{-3}$ and $R^{-4}$.

By Parseval's relation, the mean square contribution beyond radius $\rho$ scales as

$$\int_\rho^\infty R^2R^{-2(p+3)}dR=\frac{\rho^{-(2p+3)}}{2p+3}.$$

If folding contributes at the same order and $\rho\propto N$, the rms error over the whole zone scales as $N^{-(p+3/2)}$, with exponents 0.5, 1.5 and 2.5. This is an asymptotic estimate, not a bound.

## A ten-ion model

The model has the C2/m topology of beta-Ga2O3 and round parameters: $a,b,c=12.2,3.0,5.8$ Å and $\beta=104^\circ$. Its dielectric anisotropy is deliberately clear. It is not a first-principles prediction for the material. Two s-like orbitals ride on a pair of Ga ions; finite orbital size, off-centre charge, local ion potentials and distance-dependent hopping enter the direct coupling.

For a bond from $m$ to $n$ in cell $\mathbf R$, with length $\ell$, direction $\hat{\boldsymbol\ell}$ and hopping $t(\ell)$, the length changes by $\hat{\boldsymbol\ell}\cdot(\mathbf u_n-\mathbf u_m)$. Its contribution to the coupling is therefore

$$t'(\ell)\hat\ell_\alpha\left[\delta_{\kappa,h(n)}e^{i(\mathbf k+\mathbf q)\cdot\mathbf R}
-\delta_{\kappa,h(m)}e^{i\mathbf k\cdot\mathbf R}\right],$$

where $h(m)$ is the host ion. A finite-difference supercell calculation agrees with the band-rotated formula within $1.8\times10^{-9}$ eV/Å. These bonds reach only neighbouring cells, so a $3\times3\times3$ electron grid suffices here; in a material that grid needs its own convergence study.

At 16 random pairs of wavevectors the directly evaluated matrix elements have an rms value of 1.01 eV/Å. On the $4\times8\times4$ phonon grid, interpolation without subtraction has an rms error of 0.056 eV/Å, or $0.056/1.01=5.5$ percent of that value. Dipole subtraction lowers the error to 0.0013 eV/Å, and the quadrupole term lowers it to 0.00023 eV/Å.

From the $3\times6\times3$ to the $6\times12\times6$ grid, the three errors fall by factors of about 2.2, 3.9 and 7. The corresponding exponents, $\log_2$ of these factors, are about 1.1, 2.0 and 2.8. They increase in the predicted sequence but exceed the zone-average estimates by 0.3 to 0.6. The 16 points miss the neighbourhood of $\mathbf q=0$, so their rms error is not a zone average. Two grids and 16 points test the trend, not the asymptotic exponents.

The gauge also matters after the polar term has been removed. The mean relative error in the norm of the lowest-band remainder is 0.05 percent in the smooth gauge and 23.5 percent in the band basis with one draw of random phases. The second figure changes with the draw, and it does not separate the effect of the phases from that of interpolating in the band basis on a $3\times3\times3$ electron grid. This measure ignores errors in the overall phase and in the distribution of the coupling over ions and directions. By the triangle inequality it is only a lower bound on the relative error of the remainder vector itself.

### Polar modes near the zone centre

For the lowest band at $\mathbf k=0$ and $|\mathbf q|=0.1$ Å$^{-1}$, the strongest mode has these couplings on the $4\times8\times4$ grid, in meV:

| Direction | Direct | No subtraction | Dipole |
|---|---:|---:|---:|
| $x$ | 876.9 | 191.7 | 876.9 |
| $y$ | 1079.2 | 222.9 | 1079.2 |
| $z$ | 970.4 | 198.3 | 970.4 |

Along $x$, omitting the subtraction loses $1-191.7/876.9=78$ percent of the coupling. The 5.5 percent rms error quoted above does not reveal this failure, because none of its 16 phonon wavevectors lies within 0.37 Å$^{-1}$ of the zone centre. An average over the whole zone would be several times larger.

The opening example estimates the loss along $z$, because this direction is an axis of the coarse grid. The $x$ and $y$ directions are not grid axes, so the one-dimensional estimate does not apply to them. The first grid point lies at $h=2\pi/(4c\sin\beta)=0.279$ Å$^{-1}$, so $q/h=0.358$. The predicted fraction is $0.358\sin(0.563)=0.19$; the computed fraction is $198.3/970.4=0.20$.

For fixed phonon energies and eigenvectors, dielectric anisotropy would make the coupling along $y$ larger than that along $x$ by the factor $4.0/3.4=1.18$ at leading order. The phonon energies, 118.8 and 112.8 meV, contribute $(112.8/118.8)^{1/2}=0.97$. The full ratio is $1079.2/876.9=1.23$, leaving a factor of 1.07 for Born charges, phonon eigenvectors, band overlap and higher orders in $q$.

These modes are insensitive to the quadrupole correction. The quadrupole term changes their couplings by less than 0.1 meV, and along $x$ it slightly increases the discrepancy. Symmetry explains the weak effect: as $q\to0$, a polar mode moves inversion partners equally, while their quadrupoles are opposite, so the leading contributions cancel pair by pair. In this limit the $\mathbf G=0$ term is the same at both Wannier centres, so the cancellation holds for each orbital separately and does not depend on the band. If the partners move oppositely, their quadrupoles add. Accuracy for the strongest polar branch therefore does not establish accuracy for every branch.

## When carriers screen the field

The $1/q$ law assumes an insulator. In a doped bulk crystal, static linear screening adds a carrier charge density $-e^2(\partial n/\partial\mu)\phi$. Moving it to the left of the Poisson equation replaces

$$\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K\quad\hbox{by}\quad
\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K+\kappa_s^2,\qquad
\kappa_s^2=\frac{e^2}{\varepsilon_0}\frac{\partial n}{\partial\mu}.$$

In this static approximation the macroscopic dipole term, with $\mathbf K=\mathbf q$, vanishes linearly for $q$ well below $\kappa_s/\sqrt\varepsilon$ and returns to its insulating form well above it. The terms with $\mathbf G\ne0$ and other short-range couplings generally remain finite as $q\to0$. If the coarse grid does not resolve this scale, direct interpolation still fails. One can interpolate the insulating remainder and restore a screened long-range term, provided that carriers leave the short-range part nearly unchanged and the screening is evaluated at the phonon frequency.

Static screening requires $\omega\ll qv$, with $v$ a typical carrier velocity. For an optical mode this condition fails as $q\to0$. There, for an isotropic mass $m^*$ and scalar $\varepsilon$, collisionless carriers replace $\varepsilon q^2$ by $\varepsilon q^2(1-\omega_p^2/\omega^2)$ with $\omega_p^2=ne^2/(\varepsilon_0\varepsilon m^*)$, so the $1/q$ term survives with a changed amplitude. For $m^*=0.28\,m_e$, $\varepsilon=3.67$ and $n=10^{18}$ cm$^{-3}$, $\hbar\omega_p\approx37$ meV, and the coupling of a 113 meV mode is multiplied by $1/[1-(37/113)^2]=1.12$ rather than suppressed. Near $10^{19}$ cm$^{-3}$ the two frequencies meet, and coupled plasmon-phonon modes must be treated.

The numerical check gives the remaining parameters, and its output gives the grid errors and small-$q$ checks.

## Numbers as computed

```
cell a, b, c: 12.2, 3.0, 5.8 angstrom; beta 104 deg
primitive volume: 102.987 angstrom^3; ions: 10
eps xx, yy, zz, xz: 4.0, 3.4, 3.6, 0.4
Z Ga I xx,yy,zz,xz,zx (e): 3.0 3.2 2.8 0.2 0.1
Z Ga II xx,yy,zz,xz,zx (e): 3.2 3.4 3.4 -0.2 -0.1
Z O I xx,yy,zz,xz,zx (e): -2.2 -1.8 -2.0 0.2 0.3
Z O II xx,yy,zz,xz,zx (e): -1.8 -2.2 -2.4 -0.1 -0.2
Z O III xx,yy,zz,xz,zx (e): -2.2 -2.6 -1.8 -0.1 -0.1
orbital sigma: 0.8 angstrom; envelope Lambda: 1.0 1/angstrom
off-centre charge share: 0.3; hopping at 3 angstrom: -0.8 eV
supercell derivative, largest discrepancy: 1.8e-09 eV/angstrom
real-space versus K sum, relative discrepancy: 1.2e-05
norm ratio for q/10, full coupling: 10.000
norm ratio for q/10, isotropic subtraction: 10.000
x-z step after dipole subtraction: 0.1467 eV/angstrom
x-z step after quadrupole subtraction: 8.0e-05 eV/angstrom
uniform translation coupling at q=1e-5: 5.8e-04 eV/angstrom
random test pairs: 16; reference rms: 1.0121 eV/angstrom
q grid 3x6x3, k grid 3x3x3, rms errors in eV/angstrom:
  none 0.07302; dipole 0.00207; dipole+quadrupole 0.00044
q grid 4x8x4, k grid 3x3x3, rms errors in eV/angstrom:
  none 0.05598; dipole 0.00133; dipole+quadrupole 0.00023
q grid 6x12x6, k grid 3x3x3, rms errors in eV/angstrom:
  none 0.03324; dipole 0.00053; dipole+quadrupole 0.00006
largest coefficient beyond 8 angstrom, 6x12x6 grid (eV/angstrom):
  none 0.19257; dipole 0.00363; dipole+quadrupole 0.00163
remainder norm error, smooth gauge: 0.05 percent
remainder norm error, random phases: 23.5 percent
mode example: k=0, |q|=0.1 1/angstrom, q grid 4x8x4
q along x: branch 30, phonon 112.83 meV, direct |g| 876.87 meV
  none 191.66; dipole 876.86; dipole+quadrupole 876.83 meV
q along y: branch 30, phonon 118.80 meV, direct |g| 1079.15 meV
  none 222.93; dipole 1079.21; dipole+quadrupole 1079.20 meV
q along z: branch 30, phonon 115.22 meV, direct |g| 970.35 meV
  none 198.30; dipole 970.42; dipole+quadrupole 970.33 meV
```
